# Error of the Additive Surface-Lifetime Formula for Identical Surfaces: test program

```python
"""
Surface lifetime of a slab with two identical recombining faces.
Result under test: the estimate  tau_a = W/(2S) + W^2/(pi^2 D)  is never below
the exact fundamental-mode lifetime tau_s, and exceeds it by at most about 5 %.
W thickness, S surface recombination velocity, D diffusivity,
s = S W / D, h = s/2, u = (mode wavenumber)*W/2 with u tan(u) = h,
tau_s = W^2/(4 D u^2).  Scaled times are in units of W^2/D.
The independent side is a finite-volume diffusion operator.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def mode_u(h, k=0):
    """Root of u tan(u) = h for the even mode number k."""
    return brentq(lambda u: u * np.sin(u) - h * np.cos(u),
                  k * pi, k * pi + pi / 2, xtol=1e-15, rtol=1e-14)


def ratio(u):
    """Estimate divided by exact lifetime."""
    return u / np.tan(u) + 4 * u**2 / pi**2


def ratio_slope(u):
    return 1 / np.tan(u) - u / np.sin(u)**2 + 8 * u / pi**2


def operator_bands(s_left, s_right, cells):
    """Finite volumes on 0<x<1; face flux = velocity * face density."""
    dx = 1 / cells
    diag = np.full(cells, 2 / dx**2)
    for index, s in ((0, s_left), (-1, s_right)):
        diag[index] = 1 / dx**2 + 1 / (dx * (1 / s + dx / 2))
    return diag, np.full(cells - 1, -1 / dx**2)


def grid_rate(s_left, s_right, cells):
    diag, off = operator_bands(s_left, s_right, cells)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def numeric_rate(s_left, s_right):
    """Lowest decay rate, extrapolated from two meshes."""
    coarse = grid_rate(s_left, s_right, 200)
    fine = grid_rate(s_left, s_right, 400)
    return (4 * fine - coarse) / 3


def scaled_estimate(s):
    return 1 / (2 * s) + 1 / pi**2


# Fundamental mode: operator spectrum against the transcendental equation
worst_mode_error = 0.0
inverse_ratios = []
for s in (0.05, 0.5, 2.0, 5.0, 20.0, 100.0, 400.0):
    rate = numeric_rate(s, s)
    u = mode_u(s / 2)
    worst_mode_error = max(worst_mode_error, abs(rate / (4 * u**2) - 1))
    assert abs(scaled_estimate(s) * rate - ratio(u)) < 1e-6
    assert scaled_estimate(s) * rate > 1
    # velocity that the estimate would infer from the true lifetime
    s_inferred = 1 / (2 * (1 / rate - 1 / pi**2))
    formula = u / np.tan(u) / (1 - 4 * u**2 / pi**2)
    assert abs(s_inferred / s / formula - 1) < 1e-5
    # explicit exact inversion, fed with the operator's lifetime
    assert abs(np.sqrt(rate) * np.tan(np.sqrt(rate) / 2) / s - 1) < 1e-5
    inverse_ratios.append(s_inferred / s)
assert worst_mode_error < 1e-6
assert np.all(np.diff(inverse_ratios) > 0)
assert 0 < pi**2 / 8 - inverse_ratios[-1] < 0.01

# Partial fractions that carry the proofs (truncation error about 1e-6)
n = np.arange(1, 200001)
for u in (0.3, 1.0, 1.4):
    cot_sum = 1 - 2 * np.sum(u**2 / (n**2 * pi**2 - u**2))
    tan_sum = np.sum(2 / ((n - 0.5)**2 * pi**2 - u**2))
    assert abs(cot_sum - u / np.tan(u)) < 1e-5
    assert abs(tan_sum - np.tan(u) / u) < 1e-5

# Concavity in u^2, and the two limits
y_grid = np.linspace(0.01, pi**2 / 4 - 0.001, 400)
assert np.all(np.diff(ratio(np.sqrt(y_grid)), 2) < 0)
small_coefficient = 4 / pi**2 - 1 / 3
large_coefficient = pi**2 / 4 - 2
assert abs((ratio(mode_u(1e-3)) - 1) / 1e-3 / small_coefficient - 1) < 0.01
assert abs((ratio(mode_u(1e3)) - 1) * 1e3 / large_coefficient - 1) < 0.01
assert abs(1 / numeric_rate(0.05, 0.05) - 1 / 0.1 - 1 / 12) < 1e-3

# Maximum: stationary condition against a search on the operator spectrum
u_peak = brentq(ratio_slope, 0.8, 1.4)
s_peak = 2 * u_peak * np.tan(u_peak)
peak_error = ratio(u_peak) - 1
search = minimize_scalar(
    lambda q: -scaled_estimate(np.exp(q)) * numeric_rate(np.exp(q), np.exp(q)),
    bounds=(np.log(0.1), np.log(100)), method='bounded',
    options={'xatol': 1e-5})
assert abs(-search.fun - 1 - peak_error) < 1e-6
assert abs(np.exp(search.x) / s_peak - 1) < 5e-3
assert 0.045 < peak_error < 0.055

# Upper bound from two tangents of the concave curve in y = u^2
u_a, u_b = 1.1, 1.2
slope_a = ratio_slope(u_a) / (2 * u_a)
slope_b = ratio_slope(u_b) / (2 * u_b)
y_cross = (ratio(u_b) - ratio(u_a) + slope_a * u_a**2
           - slope_b * u_b**2) / (slope_a - slope_b)
upper_bound = ratio(u_a) + slope_a * (y_cross - u_a**2) - 1
assert max(ratio(u_a), ratio(u_b)) - 1 < -search.fun - 1 < upper_bound

# Example: rough typical values for a boron-doped silicon wafer (cm, s)
W = 300e-4
temperature = 300.0
mobility_n, mobility_p = 1200.0, 450.0
acceptors = 1e16
tau_bulk = 100e-6
thermal_voltage = const.k * temperature / const.e
D = mobility_n * thermal_voltage
D_p = mobility_p * thermal_voltage
S_poor = 5000.0


def exact_tau(S, diffusivity=D, thickness=W):
    u = mode_u(S * thickness / (2 * diffusivity))
    return thickness**2 / (4 * diffusivity * u**2)


def with_bulk(tau):
    return 1 / (1 / tau + 1 / tau_bulk)


tau_poor = exact_tau(S_poor)
s_poor = S_poor * W / D

# Transient from a uniform start: matrix exponential against mode series
roots = np.array([mode_u(s_poor / 2, k) for k in range(60)])
weights = (np.sin(roots) / roots)**2 * 2 / (1 + np.sin(2 * roots) / (2 * roots))
mode_taus = W**2 / (4 * D * roots**2)
diag, off = operator_bands(s_poor, s_poor, 150)
matrix = np.diag(diag + W**2 / (D * tau_bulk)) + np.diag(off, 1) + np.diag(off, -1)


def mean_density(t):
    return np.mean(expm(-matrix * t * D / W**2) @ np.ones(150))


for t in (0.3 * tau_poor, tau_poor):
    series = np.sum(weights * np.exp(-t / mode_taus)) * np.exp(-t / tau_bulk)
    assert abs(mean_density(t) / series - 1) < 5e-4
late_tau = tau_poor / np.log(mean_density(3 * tau_poor) / mean_density(4 * tau_poor))
assert abs(late_tau / with_bulk(tau_poor) - 1) < 5e-4


def local_tau(t):
    """Surface lifetime read from the slope of the mean density at time t."""
    decay = weights * np.exp(-t / mode_taus)
    return np.sum(decay) / np.sum(decay / mode_taus)


# Neglected effects for the poor oxide, as changes of tau_s
def change(tau):
    return 100 * (tau / tau_poor - 1)


capture_ratio = 100.0  # electron to hole surface capture velocity, rough


def injected_S(x):
    """Midgap traps, flat bands; x = excess density at the face / acceptor density."""
    return S_poor * (1 + x) / (1 + x + capture_ratio * x)


def ambipolar_D(x):
    return (1 + 2 * x) / (x / D_p + (1 + x) / D)


s_left, s_right = 1.5 * s_poor, 0.5 * s_poor
phase = brentq(lambda a: a - np.arctan(s_left / a) - np.arctan(s_right / a),
               1e-6, pi)
assert abs(numeric_rate(s_left, s_right) / phase**2 - 1) < 1e-6
tau_unequal = W**2 / (D * phase**2)
D_high = 2 * D * D_p / (D + D_p)
D_warm = D * (350 / temperature)**(-1.4)  # mobility falling as T^-2.4, rough
permittivity = 11.7 * const.epsilon_0
fermi_voltage = thermal_voltage * np.log(acceptors / 1e10)
depletion = 100 * np.sqrt(4 * permittivity * fermi_voltage
                          / (const.e * acceptors * 1e6))
edge_rate = 2 * D * (pi / 4.0)**2  # 4 cm square, perfectly absorbing edges
tau_edges = 1 / (1 / tau_poor + edge_rate)
mesh_shift = abs(grid_rate(s_poor, s_poor, 400) / grid_rate(s_poor, s_poor, 200) - 1)

print(f"u at maximum error: {u_peak:.4f}")
print(f"SW/D at maximum error: {s_peak:.3f}")
print(f"maximum error relative to exact: {100*peak_error:.3f} %")
print(f"same gap relative to estimate: {100*peak_error/(1+peak_error):.3f} %")
print(f"maximum from operator search: {-100*(search.fun+1):.3f} %")
for u in (0.5, 1.0, 1.1, 1.2, 1.4):
    print(f"u={u:.1f}: SW/D={2*u*np.tan(u):.3f}, error={100*(ratio(u)-1):.3f} %")
print(f"slope in u^2 at u=1.1: {slope_a:.5f}; at 1.2: {slope_b:.5f}")
print(f"tangent upper bound on error: {100*upper_bound:.3f} %")
print(f"small-h coefficient: {small_coefficient:.4f}")
print(f"large-h coefficient: {large_coefficient:.4f}")
print(f"limit of error in inferred S: {100*(pi**2/8-1):.2f} %")
print(f"largest mode-rate mismatch: {worst_mode_error:.1e}")
print(f"mesh shift of rate, 200 to 400 cells: {mesh_shift:.1e}")
print(f"W = {W*1e4:.0f} um, T = {temperature:.0f} K")
print(f"mobilities n, p = {mobility_n:.0f}, {mobility_p:.0f} cm2/Vs")
print(f"acceptors = {acceptors:.0e} cm^-3, tau_b = {tau_bulk*1e6:.0f} us")
print(f"thermal voltage = {thermal_voltage*1e3:.3f} mV, D = {D:.3f} cm2/s")
print(f"diffusion term W^2/(pi^2 D) = {W**2/(pi**2*D)*1e6:.4f} us")
print(f"worst-case S for this wafer = {s_peak*D/W:.0f} cm/s")
for S in (10.0, S_poor, 1e5):
    exact = exact_tau(S)
    estimate = W / (2 * S) + W**2 / (pi**2 * D)
    S_inferred = W / (2 * (exact - W**2 / (pi**2 * D)))
    print(f"S = {S:.0f} cm/s: SW/D = {S*W/D:.5g}, u = {mode_u(S*W/(2*D)):.5f}")
    print(f"  W/(2S) = {W/(2*S)*1e6:.5g} us")
    print(f"  tau_s exact {exact*1e6:.5g}, estimate {estimate*1e6:.5g} us")
    print(f"  error in tau_s {100*(estimate/exact-1):.3f} %")
    print(f"  tau_eff exact {with_bulk(exact)*1e6:.5g}, "
          f"estimate {with_bulk(estimate)*1e6:.5g} us")
    print(f"  error in tau_eff {100*(with_bulk(estimate)/with_bulk(exact)-1):.3f} %")
    print(f"  S inferred by estimate {S_inferred:.5g} cm/s "
          f"({100*(S_inferred/S-1):+.2f} %)")
print("Changes of tau_s for S = 5000 cm/s from neglected effects:")
for x in (0.001, 0.01):
    print(f"  injection {x:g}: via S {change(exact_tau(injected_S(x))):+.1f} %, "
          f"via D {change(exact_tau(S_poor, ambipolar_D(x))):+.2f} %")
print(f"  high-injection D = {D_high:.2f} cm2/s: "
      f"{change(exact_tau(S_poor, D_high)):+.1f} %")
print(f"  faces 7500 and 2500 cm/s: {change(tau_unequal):+.2f} %")
print(f"  350 K, D only: {change(exact_tau(S_poor, D_warm)):+.1f} %")
print(f"  depletion {depletion*1e4:.3f} um per face, lost thickness only, without the change of S by band bending: "
      f"{change(exact_tau(S_poor, D, W-2*depletion)):+.2f} %")
print(f"  absorbing edges, 4 cm square: {change(tau_edges):+.3f} %")
print(f"mode weights 1, 2: {weights[0]:.4f}, {weights[1]:.4f}")
print(f"second even mode lifetime: {mode_taus[1]*1e6:.4f} us")
print(f"slope lifetime after uniform start at t = 0.3 tau_s: {change(local_tau(0.3*tau_poor)):+.3f} %")
print(f"slope lifetime after uniform start at t = tau_s: {change(local_tau(tau_poor)):+.5f} %")
print("no test failed")
```

Printed output:

```
u at maximum error: 1.1482
SW/D at maximum error: 5.106
maximum error relative to exact: 5.065 %
same gap relative to estimate: 4.821 %
maximum from operator search: 5.065 %
u=0.5: SW/D=0.546, error=1.657 %
u=1.0: SW/D=3.115, error=4.738 %
u=1.1: SW/D=4.322, error=5.026 %
u=1.2: SW/D=6.173, error=5.015 %
u=1.4: SW/D=16.234, error=3.583 %
slope in u^2 at u=1.1: 0.00711; at 1.2: -0.00830
tangent upper bound on error: 5.109 %
small-h coefficient: 0.0720
large-h coefficient: 0.4674
limit of error in inferred S: 23.37 %
largest mode-rate mismatch: 7.7e-10
mesh shift of rate, 200 to 400 cells: 1.2e-05
W = 300 um, T = 300 K
mobilities n, p = 1200, 450 cm2/Vs
acceptors = 1e+16 cm^-3, tau_b = 100 us
thermal voltage = 25.852 mV, D = 31.022 cm2/s
diffusion term W^2/(pi^2 D) = 2.9395 us
worst-case S for this wafer = 5280 cm/s
S = 10 cm/s: SW/D = 0.0096704, u = 0.06948
  W/(2S) = 1500 us
  tau_s exact 1502.4, estimate 1502.9 us
  error in tau_s 0.035 %
  tau_eff exact 93.759, estimate 93.761 us
  error in tau_eff 0.002 %
  S inferred by estimate 10.003 cm/s (+0.03 %)
S = 5000 cm/s: SW/D = 4.8352, u = 1.13266
  W/(2S) = 3 us
  tau_s exact 5.6534, estimate 5.9395 us
  error in tau_s 5.061 %
  tau_eff exact 5.3509, estimate 5.6065 us
  error in tau_eff 4.777 %
  S inferred by estimate 5527.1 cm/s (+10.54 %)
S = 100000 cm/s: SW/D = 96.704, u = 1.53898
  W/(2S) = 0.15 us
  tau_s exact 3.0623, estimate 3.0895 us
  error in tau_s 0.888 %
  tau_eff exact 2.9713, estimate 2.9969 us
  error in tau_eff 0.862 %
  S inferred by estimate 1.2215e+05 cm/s (+22.15 %)
Changes of tau_s for S = 5000 cm/s from neglected effects:
  injection 0.001: via S +5.1 %, via D +0.08 %
  injection 0.01: via S +51.0 %, via D +0.81 %
  high-injection D = 16.92 cm2/s: +41.8 %
  faces 7500 and 2500 cm/s: +12.82 %
  350 K, D only: +12.0 %
  depletion 0.304 um per face, lost thickness only, without the change of S by band bending: -0.30 %
  absorbing edges, 4 cm square: -0.022 %
mode weights 1, 2: 0.9546, 0.0383
second even mode lifetime: 0.5246 us
slope lifetime after uniform start at t = 0.3 tau_s: -2.042 %
slope lifetime after uniform start at t = tau_s: -0.00223 %
no test failed
```
